# Sliding one layer of twisted bilayer graphene leaves its continuum spectrum unchanged: a program that tests the result

```python
# Result under test: in the continuum model of twisted bilayer graphene, sliding
# layer 2 rigidly by d gives H(d) = W H(0) W^dagger.  W translates the envelopes by
#   s = (1 - R(theta))^-1 d   and puts a constant phase on layer 1,
# so the spectrum is unchanged for every theta != 0.
# Symbols: R(x) rotation by x; layers 1, 2 rotated by -theta/2, +theta/2;
# A, B rows = direct and reciprocal lattice vectors; K = Dirac point;
# tau = sublattice positions; G = reciprocal vector with integer labels m;
# g = moire reciprocal vectors.  Lengths in nm, energies in eV inside the program.
import itertools
import numpy as np
from scipy.special import j0
from scipy.constants import e, epsilon_0, k as k_boltzmann

# rough typical graphene parameters
a, height, decay = 0.246, 0.335, 0.045
v_pi, v_sigma = -2.7, 0.48
aa_ratio = 0.8                       # same-sublattice reduction, imitates relaxation
theta = np.radians(1.10)
slide = np.array([0.10, 0.0])
zero = np.zeros(2)

bond = a / np.sqrt(3)
area = np.sqrt(3) / 2 * a**2
A = a * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
B = 2 * np.pi * np.linalg.inv(A).T
K = (2 * B[0] + B[1]) / 3
K_len = np.linalg.norm(K)
tau = np.array([zero, (A[0] + A[1]) / 3])
hv = np.sqrt(3) / 2 * a * abs(v_pi)


def rot(x):
    return np.array([[np.cos(x), -np.sin(x)], [np.sin(x), np.cos(x)]])


def hop(rho):
    """Two-centre interlayer hopping at in-plane distance rho."""
    dist = np.sqrt(rho**2 + height**2)
    c2 = (height / dist)**2
    return (v_sigma * np.exp(-(dist - height) / decay) * c2
            + v_pi * np.exp(-(dist - bond) / decay) * (1 - c2))


nodes, weights = np.polynomial.legendre.leggauss(300)
rho_grid, rho_weight = 0.9 * (nodes + 1), 0.9 * weights


def hop_ft(q):
    """Fourier transform of hop divided by the cell area."""
    q = np.asarray(q)
    radial = hop(rho_grid) * rho_grid * rho_weight
    return 2 * np.pi * (j0(q[..., None] * rho_grid) * radial).sum(-1) / area


def harmonics(cut):
    return [m for m in itertools.product(range(-8, 9), repeat=2)
            if np.linalg.norm(K + np.array(m) @ B) < cut * K_len]


def sublattice_matrix(G, ratio):
    ph = np.exp(1j * tau @ G)
    M = np.outer(ph, ph.conj())
    M[0, 0] *= ratio
    M[1, 1] *= ratio
    return M


def tunnel_field(r, angle, d, ms):
    """Continuum tunnelling matrix at r, unrelaxed amplitudes."""
    r1, r2 = rot(-angle / 2), rot(angle / 2)
    T = np.zeros((2, 2), complex)
    for m in ms:
        G = np.array(m) @ B
        phase = np.exp(-1j * ((r1 - r2) @ (K + G)) @ r - 1j * (r2 @ G) @ d)
        T += hop_ft(np.linalg.norm(K + G)) * phase * sublattice_matrix(G, 1.0)
    return T


two_shells = harmonics(2.1)
assert len(two_shells) == 6


def hamiltonian(f, angle, d, nmax=4, nonlocal_hop=False, partial=False, pinned=0.0):
    """Plane-wave matrix; f = moire momentum in units of the moire vectors.
    partial: slide only the first shell (an unphysical control).
    pinned: harmonic of a moire-periodic potential on layer 2 fixed in the laboratory."""
    r1, r2 = rot(-angle / 2), rot(angle / 2)
    g = B @ (r1 - r2).T
    labels = list(itertools.product(range(-nmax, nmax + 1), repeat=2))
    index = {lab: i for i, lab in enumerate(labels)}
    n = len(labels)
    k1 = (np.array(f) + np.array(labels)) @ g
    k2 = k1 + (r1 - r2) @ K
    H = np.zeros((2, n, 2, 2, n, 2), complex)
    ar = np.arange(n)
    for layer, (kk, r) in enumerate(((k1, r1), (k2, r2))):
        local = kk @ r
        z = hv * (local[:, 0] + 1j * local[:, 1])
        H[layer, ar, 0, layer, ar, 1] = z
        H[layer, ar, 1, layer, ar, 0] = z.conj()
    for m in two_shells:
        G = np.array(m) @ B
        size = np.linalg.norm(K + G)
        if nonlocal_hop:
            amp = hop_ft(np.linalg.norm(k1 + r1 @ (K + G), axis=1))
        else:
            amp = np.full(n, hop_ft(size))
        d_used = zero if (partial and size > 1.5 * K_len) else d
        M = np.exp(-1j * (r2 @ G) @ d_used) * sublattice_matrix(G, aa_ratio)
        for i, lab in enumerate(labels):
            j = index.get((lab[0] + m[0], lab[1] + m[1]))
            if j is not None:
                H[0, i, :, 1, j, :] += amp[i] * M
                H[1, j, :, 0, i, :] += amp[i] * M.conj().T
    if pinned:
        for step in ((1, 0), (0, 1), (1, 1)):
            for i, lab in enumerate(labels):
                j = index.get((lab[0] + step[0], lab[1] + step[1]))
                if j is not None:
                    H[1, i, :, 1, j, :] += pinned * np.eye(2)
                    H[1, j, :, 1, i, :] += pinned * np.eye(2)
    return H.reshape(4 * n, 4 * n), k1, k2


def flat(f, angle, d, **options):
    """The two levels next to neutrality, in meV."""
    E = np.linalg.eigvalsh(hamiltonian(f, angle, d, **options)[0])
    mid = len(E) // 2
    return 1000 * E[mid - 1:mid + 1]


# --- Dirac term against the sum over the three bonds
bonds = np.array([tau[1], tau[1] - A[0], tau[1] - A[1]])
for small in (np.array([0.01, 0.0]), np.array([0.004, -0.009])):
    lattice = v_pi * np.exp(1j * bonds @ (K + small)).sum()
    dirac = hv * (small[0] + 1j * small[1])
    assert abs(lattice - dirac) < 0.01 * abs(dirac)

# --- moire shift: fixed point of the relative motion against the closed form
shift = np.linalg.solve(np.eye(2) - rot(theta), slide)
magnification = 1 / (2 * np.sin(theta / 2))
assert np.allclose(shift, magnification * rot(np.pi / 2 - theta / 2) @ slide, atol=1e-9)
R1, R2 = rot(-theta / 2), rot(theta / 2)
moire_g = B @ (R1 - R2).T
period = 4 * np.pi / (np.sqrt(3) * np.linalg.norm(moire_g[0]))
for vec in A:
    jump = np.linalg.solve(np.eye(2) - rot(theta), R2 @ vec)
    turns = moire_g @ jump / (2 * np.pi)
    assert np.allclose(turns, np.round(turns), atol=1e-8)

# --- direct sum over atoms of the slid layer against the shifted unslid field
many = harmonics(6.0)
delta = (R1 - R2) @ K
cells = np.array(list(itertools.product(range(-10, 11), repeat=2)))
field_error = 0.0
for cell in ((3, 5), (20, -7), (-11, 31)):
    for alpha in range(2):
        X1 = R1 @ (np.array(cell) @ A + tau[alpha])
        formula = np.exp(-1j * delta @ shift) * tunnel_field(X1 - shift, theta, zero, many)
        near = np.round((R2.T @ (X1 - slide)) @ np.linalg.inv(A))
        for beta in range(2):
            X2 = ((cells + near) @ A + tau[beta]) @ R2.T + slide
            terms = hop(np.linalg.norm(X1 - X2, axis=1)) * np.exp(1j * X2 @ (R2 @ K))
            direct = terms.sum() * np.exp(-1j * (R1 @ K) @ X1)
            field_error = max(field_error, abs(direct - formula[alpha, beta]))
assert field_error < 1e-6

# --- unitary equivalence, with local and with momentum-dependent tunnelling
f_test = (0.13, 0.21)
for option in (False, True):
    H0, k1, k2 = hamiltonian(f_test, theta, zero, nonlocal_hop=option)
    Hd = hamiltonian(f_test, theta, slide, nonlocal_hop=option)[0]
    W = np.exp(-1j * np.concatenate([np.repeat((k1 + delta) @ shift, 2),
                                     np.repeat(k2 @ shift, 2)]))
    assert np.abs(W[:, None] * H0 * W.conj() - Hd).max() < 1e-10

# --- spectrum over the moire zone
mesh = [((i - 3) / 6, (j - 3) / 6) for i in range(6) for j in range(6)]
before = np.array([flat(f, theta, zero) for f in mesh])
after = np.array([flat(f, theta, slide) for f in mesh])
spectrum_change = np.abs(after - before).max()
assert spectrum_change < 1e-8
points = [f_test, (0.0, 0.0), (1 / 3, -1 / 3), (-0.5, 0.0), (-0.3, 0.4)]


def largest_change(d1, d2, angle2=theta, opt1=None, opt2=None):
    return max(np.abs(flat(f, theta, d1, **(opt1 or {}))
                      - flat(f, angle2, d2, **(opt2 or {}))).max() for f in points)


cutoff_change = largest_change(zero, zero, opt2={"nmax": 5})
assert cutoff_change < 0.01
nonlocal_slide = largest_change(zero, slide, opt1={"nonlocal_hop": True},
                                opt2={"nonlocal_hop": True})
assert nonlocal_slide < 1e-8
nonlocal_size = largest_change(zero, zero, opt2={"nonlocal_hop": True})
partial_change = largest_change(zero, slide, opt2={"partial": True})
assert partial_change > 1e-3
pin = 0.001
pinned_change = largest_change(zero, slide, opt1={"pinned": pin}, opt2={"pinned": pin})
assert pinned_change > 0.01
drift_change = largest_change(zero, zero, angle2=theta + np.radians(0.02))


# --- density of one flat-band state follows the moire shift
def density(r, d):
    H, q1, q2 = hamiltonian(f_test, theta, d)
    vec = np.linalg.eigh(H)[1][:, len(H) // 2].reshape(2, -1, 2)
    return sum(np.sum(np.abs(np.exp(1j * np.asarray(r) @ q.T) @ c)**2, axis=-1)
               for q, c in ((q1, vec[0]), (q2, vec[1])))


probe = np.array([zero, shift, [2.0, 3.0], [-4.0, 1.5], [6.0, -5.0]])
rho_after = density(probe, slide)
rho_before = density(np.vstack([probe - shift, zero]), zero)
assert np.allclose(rho_after, rho_before[:5], atol=1e-8)

# --- untwisted bilayer: the registry does change the levels at K
untwisted = []
for d in (zero, tau[1]):
    T = tunnel_field(zero, 0.0, d, many)
    levels = np.linalg.eigvalsh(np.block([[np.zeros((2, 2)), T],
                                          [T.conj().T, np.zeros((2, 2))]]))
    untwisted.append(1000 * np.abs(levels).min())
assert abs(untwisted[0] - untwisted[1]) > 100


# --- atomistic commensurate cells: what dependence on the slide is left
def lattice_levels(m, d):
    """Twist angle and the four levels next to neutrality at the cell corner K."""
    count = 3 * m * m + 3 * m + 1
    angle = np.arccos((count - 0.5) / count)
    turns = (rot(-angle / 2), rot(angle / 2))
    L1 = turns[0] @ (m * A[0] + (m + 1) * A[1])
    assert np.allclose(L1, turns[1] @ ((m + 1) * A[0] + m * A[1]))
    L = np.array([L1, rot(np.pi / 3) @ L1])
    grid = np.array(list(itertools.product(range(-3 * m - 4, 3 * m + 5), repeat=2)))
    layers = []
    for r, move in zip(turns, (zero, d)):
        pos = grid @ A @ r.T
        frac = pos @ np.linalg.inv(L)
        pos = pos[np.all((frac > -1e-6) & (frac < 1 - 1e-6), axis=1)]
        assert len(pos) == count
        layers.append(np.vstack([pos + r @ t for t in tau]) + move)
    dual = 2 * np.pi * np.linalg.inv(L).T
    corner = (2 * dual[0] + dual[1]) / 3
    images = np.array(list(itertools.product(range(-5, 6), repeat=2))) @ L

    def block(X, Y, law):
        D = X[:, None, None] - Y[None, :, None] - images
        return (law(np.linalg.norm(D, axis=-1)) * np.exp(-1j * D @ corner)).sum(-1)

    def nearest(x):
        return v_pi * (np.abs(x - bond) < 0.01 * bond)

    T = block(layers[0], layers[1], hop)
    H = np.block([[block(layers[0], layers[0], nearest), T],
                  [T.conj().T, block(layers[1], layers[1], nearest)]])
    E = np.linalg.eigvalsh(H)
    return np.degrees(angle), 1000 * E[2 * count - 2:2 * count + 2]


residual = []
for m in (1, 2, 3):
    angle_deg, reference = lattice_levels(m, zero)
    spread = max(np.abs(lattice_levels(m, np.array(d))[1] - reference).max()
                 for d in ((0.03, 0.05), (0.07, -0.02), (0.10, 0.0)))
    residual.append((angle_deg, 4 * (3 * m * m + 3 * m + 1), spread))
assert residual[0][2] > 1e-7
assert residual[0][2] > 5 * residual[1][2] and residual[1][2] > residual[2][2]

coulomb = 1000 * e / (4 * np.pi * epsilon_0 * 10 * period * 1e-9)
thermal = 1000 * k_boltzmann * 4 / e

print(f"lattice constant {a} nm, layer distance {height} nm, hopping decay {decay} nm")
print(f"in-plane hopping {v_pi} eV, vertical hopping {v_sigma} eV")
print(f"same-sublattice tunnelling ratio {aa_ratio}")
print(f"hbar*v = {hv:.4f} eV nm, |K| = {K_len:.3f} 1/nm")
print(f"tunnelling, first shell  |K+G| = K : {1000 * hop_ft(K_len):.2f} meV")
print(f"tunnelling, second shell |K+G| = 2K, the last kept for flat levels: {1000 * hop_ft(2 * K_len):.3f} meV")
print(f"twist angle {np.degrees(theta):.2f} deg, moire period {period:.3f} nm")
print(f"slide d = ({slide[0]:.2f}, {slide[1]:.2f}) nm")
print(f"magnification 1/(2 sin(theta/2)) = {magnification:.3f}")
print(f"moire shift s = ({shift[0]:.4f}, {shift[1]:.4f}) nm, |s| = {np.linalg.norm(shift):.4f} nm")
print(f"angle from d to s: {np.degrees(np.arctan2(shift[1], shift[0])):.2f} deg")
print(f"layer-1 constant phase -Delta.s = {-delta @ shift:.4f} rad")
print(f"atom sum minus shifted field, largest: {1000 * field_error:.1e} meV")
e0, e1 = flat(f_test, theta, zero), flat(f_test, theta, slide)
print(f"moire momentum of sample state: {f_test} in moire reciprocal vectors")
print(f"flat levels there before slide: {e0[0]:.6f}, {e0[1]:.6f} meV")
print(f"flat levels there after slide:  {e1[0]:.6f}, {e1[1]:.6f} meV")
print(f"width of the flat pair on 6x6 mesh, before: {np.ptp(before):.4f} meV")
print(f"width of the flat pair on 6x6 mesh, after:  {np.ptp(after):.4f} meV")
print(f"largest level change on mesh: {spectrum_change:.1e} meV")
print(f"enlarging plane-wave basis changes flat levels at five sample momenta by up to {cutoff_change:.1e} meV")
print(f"density/mean at origin before slide: {rho_before[5]:.4f}")
print(f"density/mean at origin after slide:  {rho_after[0]:.4f}")
print(f"density/mean at s after slide:       {rho_after[1]:.4f}")
print(f"control, only first shell slid: flat levels at five sample momenta change by up to {partial_change:.4f} meV")
print(f"untwisted, smallest |E| at K, AA registry: {untwisted[0]:.2f} meV")
print(f"untwisted, smallest |E| at K, AB registry: {untwisted[1]:.2e} meV")
for angle_deg, atoms, spread in residual:
    print(f"lattice {angle_deg:.2f} deg, {atoms} atoms: three sample slides change levels next to neutrality at K by up to {spread:.2e} meV")
print(f"momentum-dependent tunnelling moves flat levels at five sample momenta by up to {nonlocal_size:.3f} meV")
print(f"with it included, slide changes levels by {nonlocal_slide:.1e} meV")
print(f"fixed moire-periodic potential, harmonic {1000 * pin:.1f} meV: slide changes levels at five sample momenta by up to {pinned_change:.3f} meV")
print(f"twist drift of 0.02 deg changes levels at five sample momenta by up to {drift_change:.3f} meV")
print(f"Coulomb scale at moire period, permittivity 10: {coulomb:.2f} meV")
print(f"thermal energy at 4 K: {thermal:.3f} meV")
print("done: every assertion held")
```

Running it gives:

```
lattice constant 0.246 nm, layer distance 0.335 nm, hopping decay 0.045 nm
in-plane hopping -2.7 eV, vertical hopping 0.48 eV
same-sublattice tunnelling ratio 0.8
hbar*v = 0.5752 eV nm, |K| = 17.028 1/nm
tunnelling, first shell  |K+G| = K : 111.29 meV
tunnelling, second shell |K+G| = 2K, the last kept for flat levels: 1.582 meV
twist angle 1.10 deg, moire period 12.814 nm
slide d = (0.10, 0.00) nm
magnification 1/(2 sin(theta/2)) = 52.088
moire shift s = (0.0500, 5.2085) nm, |s| = 5.2088 nm
angle from d to s: 89.45 deg
layer-1 constant phase -Delta.s = 1.7027 rad
atom sum minus shifted field, largest: 2.2e-09 meV
moire momentum of sample state: (0.13, 0.21) in moire reciprocal vectors
flat levels there before slide: 1.429675, 2.610436 meV
flat levels there after slide:  1.429675, 2.610436 meV
width of the flat pair on 6x6 mesh, before: 10.7592 meV
width of the flat pair on 6x6 mesh, after:  10.7592 meV
largest level change on mesh: 5.0e-12 meV
enlarging plane-wave basis changes flat levels at five sample momenta by up to 9.8e-07 meV
density/mean at origin before slide: 5.1492
density/mean at origin after slide:  0.3501
density/mean at s after slide:       5.1492
control, only first shell slid: flat levels at five sample momenta change by up to 1.0574 meV
untwisted, smallest |E| at K, AA registry: 339.00 meV
untwisted, smallest |E| at K, AB registry: 5.94e-14 meV
lattice 21.79 deg, 28 atoms: three sample slides change levels next to neutrality at K by up to 2.03e+00 meV
lattice 13.17 deg, 76 atoms: three sample slides change levels next to neutrality at K by up to 7.65e-02 meV
lattice 9.43 deg, 148 atoms: three sample slides change levels next to neutrality at K by up to 2.36e-03 meV
momentum-dependent tunnelling moves flat levels at five sample momenta by up to 10.320 meV
with it included, slide changes levels by 3.5e-12 meV
fixed moire-periodic potential, harmonic 1.0 meV: slide changes levels at five sample momenta by up to 1.811 meV
twist drift of 0.02 deg changes levels at five sample momenta by up to 1.654 meV
Coulomb scale at moire period, permittivity 10: 11.24 meV
thermal energy at 4 K: 0.345 meV
done: every assertion held
```
